**Constrained RPA for a two-band d-p chain**

The program examines $W=W_r(1-P_dW_r)^{-1}$ with $W_r=(1-vP_r)^{-1}v$, where $v$ is the bare interaction, $W$ the fully screened one, and $P_d$ and $P_r$ are the target and remaining parts of the RPA polarization. The on-site $U(z)$ is the matrix element of $W_r$ in the target-band Wannier function. On a six-cell ring it asserts that the static potentials which $W$ and $W_r$ give for one Wannier charge agree with finite differences of self-consistent real-space Hartree calculations, the latter with the target block of the perturbation deleted. On 102 cells it asserts that $U(z)$ from the Dyson equation agrees with a pole sum obtained by diagonalization in the space of rest transitions. Further assertions cover the matrix order, the high-frequency tail, the trends on both frequency axes, the accuracy of a one-pole form and the ring-size convergence of $U(0)$. The output shows an on-site interaction of 5.71 eV bare, 4.86 eV constrained and 0.89 eV fully screened, the last still changing with ring size. The nearest-neighbour interaction rises from 0.194 eV bare to 0.231 eV constrained.

## Verification by program

```python
"""Constrained RPA for a two-band d-p chain.

Result under test: with P = P_d + P_r (P_d: both states in the target band),
    W_r = (1 - v P_r)^-1 v   and   W = W_r (1 - P_d W_r)^-1,
and the on-site interaction of the target band is U(z) = <ww|W_r(z)|ww>.
v: bare interaction, P: RPA polarization, W: fully screened interaction,
W_r: interaction screened by the rest only, w: target-band Wannier function,
z: complex frequency. Orbital 0 is d, orbital 1 is p; band 1 is the target.
All energies are in eV; T = 0; three electrons per cell; spin factor 2.
"""
import numpy as np
from types import SimpleNamespace

LEVEL, HOP = 3.0, 1.5             # eps_d - eps_p and d-p hopping
U_DD, U_PP, V_DP = 8.0, 4.0, 1.0  # bare interactions
TARGET = [(1, 1)]
REST = [(0, 0), (0, 1), (1, 0)]
ONE = np.eye(2)


def make_ring(n):
    """Bands, occupations, interaction and Wannier density; n = 4j + 2."""
    k = 2 * np.pi * np.arange(n) / n
    ham = np.zeros((n, 2, 2), complex)
    ham[:, 0, 0] = LEVEL
    ham[:, 0, 1] = HOP * (1 - np.exp(-1j * k))
    ham[:, 1, 0] = ham[:, 0, 1].conj()
    energy, coef = np.linalg.eigh(ham)
    # Wannier gauge: real positive d component in the target band
    coef[:, :, 1] *= np.exp(-1j * np.angle(coef[:, 0, 1]))[:, None]
    occ = np.zeros((n, 2))
    occ[:, 0] = 1
    occ[np.argsort(energy[:, 1])[:n // 2], 1] = 1
    v = np.zeros((n, 2, 2), complex)
    v[:, 0, 0], v[:, 1, 1] = U_DD, U_PP
    v[:, 0, 1] = V_DP * (1 + np.exp(-1j * k))
    v[:, 1, 0] = v[:, 0, 1].conj()
    rho = np.array([np.mean(coef[:, :, 1].conj()
                            * np.roll(coef[:, :, 1], -q, axis=0), axis=0)
                    for q in range(n)])
    return SimpleNamespace(n=n, k=k, energy=energy, coef=coef, occ=occ,
                           v=v, rho=rho)


def polarization(ring, z, pairs, form_factors=True):
    """RPA bubble for all q, restricted to the listed band pairs."""
    result = np.zeros((ring.n, 2, 2), complex)
    k = np.arange(ring.n)
    for q in range(ring.n):
        k2 = (k + q) % ring.n
        for a, b in pairs:
            df = ring.occ[k, a] - ring.occ[k2, b]
            s = np.abs(df) > 0.5
            if not s.any():
                continue
            weight = 2 / ring.n * df[s] / (
                z + ring.energy[k[s], a] - ring.energy[k2[s], b])
            if form_factors:
                m = ring.coef[k[s], :, a].conj() * ring.coef[k2[s], :, b]
            else:
                m = np.ones((s.sum(), 2))
            result[q] += (m * weight[:, None]).T @ m.conj()
    return result


def rest_screened(ring, z):
    return np.linalg.solve(ONE - ring.v @ polarization(ring, z, REST), ring.v)


def add_target_screening(w_in, p_d):
    return w_in @ np.linalg.inv(ONE - p_d @ w_in)


def by_q(ring, w):
    return np.einsum('qa,qab,qb->q', ring.rho.conj(), w, ring.rho)


def local(ring, w, distance=0):
    return np.mean(np.exp(1j * ring.k * distance) * by_q(ring, w))


def U_of(ring, z):
    return local(ring, rest_screened(ring, z))


def potential_profile(ring, w):
    """Real-space potential made by one Wannier charge in cell 0."""
    field = np.einsum('qab,qb->qa', w, ring.rho)
    phase = np.exp(1j * np.outer(np.arange(ring.n), ring.k))
    return (phase @ field / ring.n).real


def hartree_profile(n, drop_target_block):
    """Same potential by finite differences of self-consistent Hartree runs."""
    h0, v = np.zeros((2 * n, 2 * n)), np.zeros((2 * n, 2 * n))
    for r in range(n):
        d = 2 * r
        v[d, d], v[d + 1, d + 1] = U_DD, U_PP
        h0[d, d] = LEVEL
        for p, sign in ((2 * r + 1, 1), (2 * ((r - 1) % n) + 1, -1)):
            h0[d, p] = h0[p, d] = sign * HOP
            v[d, p] = v[p, d] = V_DP
    n_occ = 3 * n // 2

    def density(h):
        vec = np.linalg.eigh(h)[1][:, :n_occ]
        return 2 * np.sum(vec**2, axis=1)

    target = np.linalg.eigh(h0)[1][:, n:]
    left, _, right = np.linalg.svd(target[0::2, :].T)
    charge = (target @ (left @ right))[:, 0]**2
    projector = target @ target.T
    n0, step, total = density(h0), 1e-5, []
    for sign in (1, -1):
        external = sign * step * v @ charge
        dn = np.zeros(2 * n)
        for _ in range(1000):
            pert = np.diag(external + v @ dn)
            if drop_target_block:
                pert = pert - projector @ pert @ projector
            change = density(h0 + pert) - n0 - dn
            dn = dn + 0.05 * change
        assert np.max(np.abs(change)) < 1e-11
        total.append(external + v @ dn)
    profile = (total[0] - total[1]) / (2 * step)
    return profile.reshape(n, 2), charge.reshape(n, 2)


# --- Real-space definition against the split formula, six cells ---
small = make_ring(6)
wr_small = rest_screened(small, 0)
pd_small = polarization(small, 0, TARGET)
w_small = add_target_screening(wr_small, pd_small)
hartree_r, charge = hartree_profile(6, True)
hartree_w, _ = hartree_profile(6, False)
assert np.allclose(hartree_r, potential_profile(small, wr_small), atol=1e-6)
assert np.allclose(hartree_w, potential_profile(small, w_small), atol=1e-6)
wrong_order = np.linalg.inv(ONE - pd_small @ wr_small) @ wr_small
order_error = np.max(np.abs(wrong_order[1] - w_small[1]))
assert order_error > 1e-3
print("six cells, U(0): Hartree differences %.6f, formula %.6f eV"
      % (np.sum(charge * hartree_r), local(small, wr_small).real))
print("six cells, W(0): Hartree differences %.6f, formula %.6f eV"
      % (np.sum(charge * hartree_w), local(small, w_small).real))
print("six cells, q=pi/3: largest error of wrong matrix order %.4f eV"
      % order_error)

# --- Main example ---
ring = make_ring(102)
N = ring.n
assert np.min(np.linalg.eigvalsh(ring.v)) > 0
p_r, p_d = polarization(ring, 0, REST), polarization(ring, 0, TARGET)
w_r = rest_screened(ring, 0)
w_full = add_target_screening(w_r, p_d)
bare, U0, W0 = (local(ring, x).real for x in (ring.v, w_r, w_full))
twice = local(ring, add_target_screening(w_full, p_d)).real
assert twice < W0 < U0 < bare
print("inputs: eps_d-eps_p %.1f, hopping %.1f, U_dd %.1f, U_pp %.1f, "
      "V_dp %.1f eV; cells %d" % (LEVEL, HOP, U_DD, U_PP, V_DP, N))
for b, name in ((0, "p-like band"), (1, "target band")):
    print("%s: bottom %.4f, top %.4f eV"
          % (name, ring.energy[:, b].min(), ring.energy[:, b].max()))
print("d weight of Wannier function: %.4f" % ring.rho[0, 0].real)
print("on-site bare %.4f, U(0) %.4f, W(0) %.4f eV" % (bare, U0, W0))
print("W(0) wrongly screened once more by target: %.4f eV" % twice)
print("nearest-neighbour: bare %.4f, constrained %.4f eV"
      % (local(ring, ring.v, 1).real, local(ring, w_r, 1).real))

h = N // 2
for matrix in (ring.v, p_r, p_d, w_r, w_full):
    assert abs(matrix[h, 0, 1]) < 1e-10
for a, name in ((0, "dd"), (1, "pp")):
    print("q=pi %s: P_r %.5f, P_d %.5f 1/eV; v %.4f, W_r %.4f, W %.4f eV"
          % ((name,) + tuple(x[h, a, a].real
                             for x in (p_r, p_d, ring.v, w_r, w_full))))

# --- Reduced one-band models ---
lindhard = polarization(ring, 0, TARGET, form_factors=False)[:, 0, 0].real
u_q = by_q(ring, w_r).real
W_density = np.mean(u_q / (1 - lindhard * u_q))
W_onsite = np.mean(U0 / (1 - lindhard * U0))
assert abs(W_density - W0) > 1e-4
print("one-band W(0): with u(q) %.4f, with on-site U only %.4f eV"
      % (W_density, W_onsite))

# --- Poles from diagonalization in the space of rest transitions ---
poles, residues, free = [], [], []
tail = 0.0
k = np.arange(N)
for q in range(N):
    k2 = (k + q) % N
    s = ring.occ[k2, 1] < 0.5
    delta = ring.energy[k2[s], 1] - ring.energy[k[s], 0]
    m = (ring.coef[k[s], :, 0].conj() * ring.coef[k2[s], :, 1]).T
    m = m * np.sqrt(2 / N * 2 * delta)
    omega2, modes = np.linalg.eigh(np.diag(delta**2)
                                   + m.conj().T @ ring.v[q] @ m)
    coupling = ring.rho[q].conj() @ ring.v[q] @ m
    tail += np.sum(np.abs(coupling)**2) / N
    poles.extend(np.sqrt(omega2))
    residues.extend(np.abs(coupling @ modes)**2 / N)
    free.extend(delta)
poles, residues, free = map(np.array, (poles, residues, free))


def U_poles(z):
    return bare + np.sum(residues / (z**2 - poles**2))


assert poles.min() >= free.min() - 1e-9
for z in (0, 2.0, 3j, 5 + 0.3j, 8 + 0.2j, 20.0):
    assert abs(U_poles(z) - U_of(ring, z)) < 1e-8
large = 1000.0
measured_tail = large**2 * (bare - U_of(ring, 1j * large).real)
assert abs(measured_tail / tail - 1) < 1e-3
print("free rest transitions: %.4f to %.4f eV" % (free.min(), free.max()))
print("poles of U: %.4f to %.4f eV" % (poles.min(), poles.max()))
print("tail coefficient M: %.4f eV^3" % tail)

# --- One-pole approximation ---
one_pole = np.sqrt(tail / (bare - U0))


def U_single(w):
    return bare - (bare - U0) * one_pole**2 / (one_pole**2 + w**2)


grid = np.linspace(0, 60, 601)
error = max(abs(U_single(w) - U_poles(1j * w).real) for w in grid)
assert error < 0.1 * (bare - U0)
print("one-pole energy %.4f eV; largest error on imaginary axis %.4f eV"
      % (one_pole, error))

# --- Frequency dependence from the Dyson equation ---
imag_axis = [0, 2, 5, 10, 20, 50]
values = [U_of(ring, 1j * w).real for w in imag_axis]
assert np.all(np.diff(values) > 0) and values[-1] < bare
for w, value in zip(imag_axis, values):
    print("U(i*%g eV) = %.4f eV; one-pole %.4f eV" % (w, value, U_single(w)))
low = [0, 1, 2, 3]
values = [U_of(ring, float(w)).real for w in low]
assert low[-1] < poles.min() and np.all(np.diff(values) < 0)
for w, value in zip(low[1:], values[1:]):
    print("U(%g eV) = %.4f eV, below all poles" % (w, value))
eta = 0.2
for w in (4, 5, 6, 7, 8, 9, 10):
    value = U_of(ring, w + 1j * eta)
    assert value.imag < 0
    print("U(%g eV + i*%.1f eV): real %.4f, imaginary %.4f eV"
          % (w, eta, value.real, value.imag))
high = [15, 20, 50]
values = [U_of(ring, float(w)).real for w in high]
assert high[0] > poles.max()
assert np.all(np.diff(values) < 0) and values[-1] > bare
for w, value in zip(high, values):
    print("U(%g eV) = %.4f eV, above all poles" % (w, value))

# --- Ring-size convergence ---
other = make_ring(50)
other_r = rest_screened(other, 0)
other_w = add_target_screening(other_r, polarization(other, 0, TARGET))
assert abs(local(other, other_r).real - U0) < 5e-3
print("50 cells: U(0) %.4f, W(0) %.4f eV"
      % (local(other, other_r).real, local(other, other_w).real))
print("all assertions hold")
```

Printed output:

```
six cells, U(0): Hartree differences 4.889216, formula 4.889216 eV
six cells, W(0): Hartree differences 1.581346, formula 1.581346 eV
six cells, q=pi/3: largest error of wrong matrix order 0.9837 eV
inputs: eps_d-eps_p 3.0, hopping 1.5, U_dd 8.0, U_pp 4.0, V_dp 1.0 eV; cells 102
p-like band: bottom -1.8541, top 0.0000 eV
target band: bottom 3.0000, top 4.8541 eV
d weight of Wannier function: 0.8213
on-site bare 5.7120, U(0) 4.8574, W(0) 0.8910 eV
W(0) wrongly screened once more by target: 0.5145 eV
nearest-neighbour: bare 0.1937, constrained 0.2305 eV
q=pi dd: P_r -0.02995, P_d -2.52232 1/eV; v 8.0000, W_r 6.4537, W 0.3735 eV
q=pi pp: P_r -0.09232, P_d -0.14953 1/eV; v 4.0000, W_r 2.9212, W 2.0331 eV
one-band W(0): with u(q) 0.8841, with on-site U only 0.8763 eV
free rest transitions: 4.1246 to 6.7082 eV
poles of U: 4.1334 to 7.6977 eV
tail coefficient M: 39.7170 eV^3
one-pole energy 6.8173 eV; largest error on imaginary axis 0.0102 eV
U(i*0 eV) = 4.8574 eV; one-pole 4.8574 eV
U(i*2 eV) = 4.9304 eV; one-pole 4.9251 eV
U(i*5 eV) = 5.1664 eV; one-pole 5.1563 eV
U(i*10 eV) = 5.4450 eV; one-pole 5.4408 eV
U(i*20 eV) = 5.6236 eV; one-pole 5.6230 eV
U(i*50 eV) = 5.6964 eV; one-pole 5.6964 eV
U(1 eV) = 4.8367 eV, below all poles
U(2 eV) = 4.7671 eV, below all poles
U(3 eV) = 4.6155 eV, below all poles
U(4 eV + i*0.2 eV): real 4.2534, imaginary -0.1535 eV
U(5 eV + i*0.2 eV): real 3.9485, imaginary -0.8428 eV
U(6 eV + i*0.2 eV): real 4.0717, imaginary -1.3825 eV
U(7 eV + i*0.2 eV): real 4.0760, imaginary -3.0705 eV
U(8 eV + i*0.2 eV): real 9.2158, imaginary -1.5473 eV
U(9 eV + i*0.2 eV): real 7.0686, imaginary -0.1817 eV
U(10 eV + i*0.2 eV): real 6.5229, imaginary -0.0687 eV
U(15 eV) = 5.9391 eV, above all poles
U(20 eV) = 5.8254 eV, above all poles
U(50 eV) = 5.7282 eV, above all poles
50 cells: U(0) 4.8577, W(0) 0.9345 eV
all assertions hold
```
